QUESTION: Dipole domain in an ungated GaAs saturated resistor: which charge density sets its voltage, width and capacitance?

I am modelling an ungated GaAs channel used as a saturated-resistor load. Part of its surface carries fixed negative charge, so the conducting channel is thinner there. The drain end of that thin segment plays the part that the drain edge of the gate plays in a MESFET. I expect a stationary dipole domain at this edge: electron accumulation, followed by depletion.

How do I derive its voltage, width and capacitance from current continuity and Gauss's law? And may I treat the accumulation as infinitely thin and the depletion as complete, so that the donor density N alone appears in the formulas?

ANSWER

Short version: the domain obeys

V_dom = ε(Eₘ − E₀)²/(2qNₑ),  d = √(2εV_dom/(qNₑ)),  C = εWb₀/d,

but Nₑ is an effective density fixed by current continuity. In the model below it is at most N/4, so the two simplifications cannot be made together.

1. Premises and conventions

• x runs from source to drain, and electrons drift towards +x. E is the magnitude of the longitudinal field, averaged over the layer thickness; the field vector points towards −x. q is positive.

• The layer has thickness b₀, width W, permittivity ε and uniform, fully ionised donor density N. The conducting thickness b is b₁ in the thin segment and b₀ elsewhere, with an abrupt change at x = 0, the drain end of the segment. Write p = b₁/b₀ < 1.

• In the thin segment, the surface charge balances the donors of the non-conducting part. No other field lines leave the layer through its top or bottom.

• The state is steady, and diffusion is left out. The electron density n is uniform over the conducting thickness.

• The velocity is v = μE up to E₀, where it reaches vₚ = μE₀. Above E₀ it is vₛ < vₚ. This is a falling v(E) with the whole drop placed at one field. Write r = vₚ/vₛ > 1.

• The wide parts are long and neutral far from the segment. I also require pr < 1; step 4 shows why.

2. The two equations

Continuity: the current is the same at every x, so

n v b = constant.  (1)

Gauss's law for a slice of the layer: the net charge per unit length is qWb(N − n), because the remaining donors are balanced by the surface charge. As the field vector is −E,

ε b₀ dE/dx = q b (n − N).  (2)

Thus E rises towards the drain where electrons accumulate and falls where they are depleted.

3. The current at which a domain can exist

Let the current be (1 + δ) times qNWb₁vₚ. In the wide part upstream n = N, so E = (1 + δ)pE₀. Inside the thin segment, as long as E ≤ E₀, equations (1) and (2) give

dE/dx = (qNp/ε)[(1 + δ)E₀/E − 1].

If δ < 0, the field levels off at (1 + δ)E₀, below E₀, and no domain forms. If δ > 0, it reaches E₀ after the distance

X = (εE₀/(qNp)) { (1 + δ) ln[(1 + δ)(1 − p)/δ] − 1 + (1 + δ)p }.

X grows without bound as δ → 0. In a long segment, the crossing can therefore lie at any chosen distance before the drain end while δ tends to zero. I take this limit from here on. The current is then

I = qNWb₁vₚ,  (3)

whatever the size of the domain. This is the saturated current of the load. Just before the domain, n = N and E = E₀.

4. Accumulation, then depletion

Once E exceeds E₀, the velocity drops to vₛ. Still inside the thin segment, (1) requires n vₛ b₁ = N vₚ b₁, so

n = rN > N.

The falling velocity forces accumulation. Equation (2) becomes

dE/dx = qN₁/ε,  N₁ = p(r − 1)N.  (4)

The field keeps rising until the segment ends at x = 0, where it has its maximum Eₘ.

Beyond x = 0 the conducting thickness is b₀. Now (1) requires n vₛ b₀ = N vₚ b₁, so

n = prN.

This is below N because pr < 1. The wider channel forces depletion, and

dE/dx = −qN₂/ε,  N₂ = (1 − pr)N.  (5)

If pr were above 1, the field would go on rising beyond the edge and the domain would not close.

5. Equal charges and the width

Let ΔE = Eₘ − E₀. The field climbs by ΔE over a length d₁ and returns to E₀ over a length d₂:

d₁ = εΔE/(qN₁),  d₂ = εΔE/(qN₂).  (6)

The accumulated charge has magnitude qN₁Wb₀d₁ and the depleted charge qN₂Wb₀d₂. By (6) both equal

Q = εWb₀ΔE,  (7)

so the domain is a dipole. The total width is

d = d₁ + d₂ = εΔE/(qNₑ),  1/Nₑ = 1/N₁ + 1/N₂.  (8)

Inserting N₁ and N₂,

Nₑ = N p(r − 1)(1 − pr)/(1 − p).  (9)

Below E₀ on the drain side, the field relaxes further to pE₀. The charge of that tail balances the charge of the layer at the segment's entrance, where the field rose from pE₀ to E₀. Neither depends on Eₘ, so I do not count them in the domain.

6. Voltage and capacitance

Define V_dom as the integral of E − E₀ over the domain. The profile is a triangle of height ΔE and base d:

V_dom = ½ ΔE d = ε(Eₘ − E₀)²/(2qNₑ).  (10)

Eliminating ΔE between (8) and (10),

d = √(2εV_dom/(qNₑ)).  (11)

For slow changes, the current stays at (3), so Nₑ is constant. Then dQ/dΔE = εWb₀ and dV_dom/dΔE = εΔE/(qNₑ) = d. Dividing the first by the second,

C = dQ/dV_dom = εWb₀/d.  (12)

This is the capacitance of two plates of area Wb₀ a distance d apart. The thickness in it is the full b₀, because the longitudinal flux fills the whole layer.

The terminal voltage rises by more than V_dom. A length d₂ of the wide part, formerly at pE₀, now has the base field E₀, so

ΔV = V_dom + (1 − p)E₀d₂.  (13)

7. Why N alone cannot appear

From (4) and (5), N₁ + N₂ = (1 − p)N. Also

(N₁ + N₂)/4 − Nₑ = (N₁ − N₂)²/[4(N₁ + N₂)] ≥ 0,

hence Nₑ ≤ (1 − p)N/4. Your two simplifications are separate limits:

• Thin accumulation, d₁ ≪ d₂, means N₁ ≫ N₂. Then Nₑ → N₂, which is the net charge density of a partly depleted region.

• Complete depletion means pr → 0, so N₂ → N. But N₁ is smaller than prN and tends to zero, so the accumulation becomes much longer than the depletion.

The reason is continuity. At a given field above E₀, the product nb is the same on both sides of the edge. The two sides differ in their donor background alone.

8. Numbers for a GaAs load

Take 300 K and the static relative permittivity 12.87 (compiled value, Rakita 2019). The following are assumed parameters of the model: N = 10¹⁷ cm⁻³, b₀ = 200 nm, b₁ = 60 nm, W = 20 µm, E₀ = 4000 V/cm, vₚ = 2 × 10⁷ cm/s and vₛ = 10⁷ cm/s. Let the domain voltage be V_dom = 1.5 V.

• Ratios: p = 0.30 and r = 2.0, so pr = 0.60, which is below 1 as required.
• Saturated current, (3): I = 3.85 mA.
• Densities: N₁ = 3.00 × 10¹⁶ cm⁻³, N₂ = 4.00 × 10¹⁶ cm⁻³, Nₑ = 1.71 × 10¹⁶ cm⁻³.
• Peak field, (10): Eₘ = E₀ + √(2qNₑV_dom/ε) = 8.90 × 10⁴ V/cm.
• Widths, (6) and (8): d₁ = 202 nm, d₂ = 151 nm, d = 353 nm.
• Capacitance, (12): C = 1.29 fF.
• Rise of the terminal voltage, (13): ΔV = 1.54 V.

Putting N in place of Nₑ at the same V_dom would give a width of 146 nm and a capacitance too large by the factor √(N/Nₑ) = 2.42. For this model load, use Nₑ from (9).